# Second-order self-energy of the Hubbard atom, at and away from half filling

**Question**

I am working on the Hubbard atom, a single orbital with repulsion $U$ between its two electrons. An exercise asks me to show that at half filling the second-order self-energy $U^2/(4\omega)$, built on the Hartree propagator, is exact, and that this fails at other fillings.

Three things confuse me. How can a second-order result hold at large $U$? Where is the Hartree term $U/2$? And if second order is so good here, shouldn't it get better still when I put the exact propagator into the diagram?

**Answer**

The way to settle this is to compute the exact self-energy and the diagram separately, for arbitrary filling, and then compare them.

**Setup**

Let
$$H=\xi(n_\uparrow+n_\downarrow)+Un_\uparrow n_\downarrow,\qquad U>0,$$
where $\xi$ is the orbital energy measured from the chemical potential. The temperature is finite, $\beta=1/kT$, and the state is spin symmetric. With $A(\tau)=e^{\tau H}Ae^{-\tau H}$ and $z=i\omega_k$, $\omega_k=(2k+1)\pi kT$, define for fermionic operators
$$\langle\langle A;B\rangle\rangle_z=-\int_0^\beta d\tau\,e^{z\tau}\langle A(\tau)B\rangle .$$
The Green's function is $G=\langle\langle c_\uparrow;c_\uparrow^\dagger\rangle\rangle$, and the self-energy is $\Sigma=z-\xi-1/G$. Replacing $z$ by $\omega+i0$ in the final rational functions gives the retarded quantities.

Integrate by parts, using $dA/d\tau=-[A,H](\tau)$, $e^{z\beta}=-1$ and $\langle A(\beta)B\rangle=\langle BA\rangle$:
$$z\langle\langle A;B\rangle\rangle=\langle\{A,B\}\rangle+\langle\langle[A,H];B\rangle\rangle. \tag{1}$$
Since $\langle[A(\tau)B,H]\rangle=0$, the last term also equals $-\langle\langle A;[B,H]\rangle\rangle$.

**The exact self-energy**

The commutators close because $n_\downarrow$ is conserved and $n_\downarrow^2=n_\downarrow$:
$$[c_\uparrow,H]=\xi c_\uparrow+Un_\downarrow c_\uparrow,\qquad [n_\downarrow c_\uparrow,H]=(\xi+U)n_\downarrow c_\uparrow .$$
Write $n=\langle n_\downarrow\rangle$ and $x=z-\xi$. Equation (1) gives $\langle\langle n_\downarrow c_\uparrow;c_\uparrow^\dagger\rangle\rangle=n/(x-U)$ and then
$$G=\frac1x\left[1+\frac{Un}{x-U}\right]=\frac{x-U(1-n)}{x(x-U)}=\frac{1-n}{x}+\frac{n}{x-U}.$$
Inverting,
$$\Sigma=x-\frac{x(x-U)}{x-U(1-n)}=\frac{Unx}{x-U(1-n)}.$$
Writing $x=[x-U(1-n)]+U(1-n)$ in the numerator,
$$\boxed{\Sigma=Un+\frac{U^2n(1-n)}{z-\xi-U(1-n)}} \tag{2}$$

The density follows from the four states. With $a=e^{-\beta\xi}$ and $b=e^{-\beta U}$, their Boltzmann factors are $1,a,a,a^2b$, so
$$n=\frac{a+a^2b}{1+2a+a^2b}. \tag{3}$$

**The second-order diagram**

The Hartree level and density satisfy
$$\eta=\xi+Un_H,\qquad n_H=f(\eta)=\frac1{e^{\beta\eta}+1},\qquad G_H=\frac1{z-\eta}.$$
There is one spin-symmetric solution, because $n_H$ rises and $f(\xi+Un_H)$ falls as $n_H$ increases. I use it even where Hartree theory also has magnetic solutions.

With $\delta n_\sigma=n_\sigma-n_H$, the Hamiltonian is, up to a constant,
$$H=\eta(n_\uparrow+n_\downarrow)+U\delta n_\uparrow\delta n_\downarrow .$$
Hence $[c_\uparrow,H]=\eta c_\uparrow+A$ with $A=U\delta n_\downarrow c_\uparrow$, and $[c_\uparrow^\dagger,H]=-\eta c_\uparrow^\dagger-A^\dagger$. Applying (1) to the left operator and then its second form to the right one gives
$$G=G_H+G_H^2T,\qquad T=U(n-n_H)+\langle\langle A;A^\dagger\rangle\rangle .$$
Dyson's equation is $G=G_H+G_H\Sigma'G$ with $\Sigma'=\Sigma-Un_H$, so $\Sigma'=T/(1+G_HT)$.

Now count powers of the residual interaction at fixed $G_H$. The density change $n-n_H$ has no first-order term, since $\langle\delta n_\sigma\rangle=0$ in the Hartree state. Thus $U(n-n_H)$ is of third order, and the second-order self-energy is $\langle\langle A;A^\dagger\rangle\rangle$ evaluated in the Hartree state:
$$\Sigma_2(\tau)=-U^2\langle c_\uparrow(\tau)c_\uparrow^\dagger\rangle\langle\delta n_\downarrow(\tau)\delta n_\downarrow\rangle .$$
For $0<\tau<\beta$, $\langle c(\tau)c^\dagger\rangle=-G_H(\tau)$ and $\langle c^\dagger(\tau)c\rangle=G_H(-\tau)$. Wick's theorem makes the density correlator $-G_H(\tau)G_H(-\tau)$, and therefore
$$\Sigma_2(\tau)=-U^2G_H(\tau)^2G_H(-\tau).$$
This is the diagram with three propagator lines. Inserting $G_H(\tau)=-(1-n_H)e^{-\eta\tau}$ and $G_H(-\tau)=n_He^{\eta\tau}$,
$$\Sigma_2(z)=-U^2n_H(1-n_H)^2\int_0^\beta d\tau\,e^{(z-\eta)\tau}.$$
The integral is $-(1+e^{-\beta\eta})/(z-\eta)$, and $1+e^{-\beta\eta}=1/(1-n_H)$. Hence
$$\boxed{\Sigma_2(z)=\frac{U^2n_H(1-n_H)}{z-\xi-Un_H}} \tag{4}$$

**Half filling**

Set $\xi=-U/2$. Then $a^2b=1$, and (3) gives $n=(a+1)/(2+2a)=1/2$. The Hartree equation is solved by $n_H=1/2$, $\eta=0$. Equations (2) and (4) become
$$\Sigma=\frac U2+\frac{U^2}{4z},\qquad \Sigma_2=\frac{U^2}{4z}.$$
So $U^2/(4\omega)$ is the exact self-energy beyond Hartree, for any $U$ and any finite temperature. Your missing $U/2$ has cancelled $\xi=-U/2$ inside $G_H=1/z$.

This also answers the large-$U$ question. Along the half-filling line $G_H$ does not depend on $U$, so the power of $U$ counts the perturbation order. The exact $\Sigma'$ is a single power, $U^2$; the sum of the diagrams at each higher order must vanish. Individual diagrams need not.

Dyson's equation then turns this one term into the full splitting:
$$G=\frac1{z-U^2/(4z)}=\frac z{z^2-U^2/4},$$
with poles at $\pm U/2$. Physically, the up level is shifted by the conserved quantity $U\delta n_\downarrow=\pm U/2$, and the pole weights $1-n$ and $n$ are the probabilities of $n_\downarrow=0$ and $1$, equal at half filling. Each weight sums addition and removal; an up electron already present finds a down electron only with probability $a^2b/(a+a^2b)=f(U/2)$.

**Why it fails elsewhere**

At finite temperature $n$ and $n_H$ lie strictly between 0 and 1, so both (2) and (4) have a pole with nonzero residue. For $\Sigma$ and $Un_H+\Sigma_2$ to agree at all $z$:

- the limits $z\to\infty$ require $n=n_H$;
- the pole positions require $1-n=n_H$.

Together these give $n_H=1/2$, so $\eta=0$ and $\xi=-U/2$. No other filling works.

For $\beta U\ll1$ the size of the error can be found. The range is narrow: at $\xi=-0.02$, $kT=0.02$ hartree and the lowest Matsubara frequency, the leading term below overestimates the error by about 9% at $\beta U=0.1$ and by about a factor of four at $\beta U=1$. Let $f=f(\xi)$ and $u=\beta U$. Dividing (3) by $(1+a)^2$ gives, with $\delta=e^{-u}-1$,
$$n=\frac{f+f^2\delta}{1+f^2\delta}
=f-f^2(1-f)u+f^2(1-f)\left(\tfrac12-f^2\right)u^2+\dots$$
Iterating the Hartree equation with $f'=-\beta f(1-f)$ and $f''=\beta^2f(1-f)(1-2f)$ gives
$$n_H=f-f^2(1-f)u+f^3(1-f)\left(\tfrac32-2f\right)u^2+\dots$$
Subtract, using $\tfrac12-\tfrac32f+f^2=\tfrac12(1-f)(1-2f)$:
$$n-n_H\simeq\tfrac12\beta^2U^2f^2(1-f)^2(1-2f).$$
The numerators of (2) and (4) therefore differ only at relative order $U^2$, while their denominators differ by $U(1-n-n_H)\simeq U(1-2f)$. Adding the static error $U(n-n_H)$,
$$\Sigma-Un_H-\Sigma_2\simeq U^3f(1-f)(1-2f)\left[\frac1{(z-\xi)^2}+\frac{\beta^2f(1-f)}2\right].$$
The error starts at third order, as it should for a correct second-order theory.

**The low-temperature limit**

Take $kT\to0$ at fixed nonzero $z$.

- For $\xi>0$ the atom is empty, and for $\xi<-U$ it is full. Both numerators vanish, $n=n_H$, and the two self-energies agree trivially.
- For $-U<\xi<0$ the singly occupied states dominate, so $n\to1/2$. Hartree theory cannot have $n_H\to0$ (that needs $\xi\ge0$) or $n_H\to1$ (that needs $\xi\le-U$). It pins its level at $\eta\to0$, with $n_H\to-\xi/U$.

In the second case
$$\Sigma\to\frac U2+\frac{U^2/4}{z-\xi-U/2},\qquad
Un_H+\Sigma_2\to-\xi-\frac{\xi(U+\xi)}z .$$
They agree only at $\xi=-U/2$. Elsewhere in this interval the Hartree density $-\xi/U$, which enters the diagram, differs from the exact density $1/2$.

**Numbers**

Take $U=0.2$ and $kT=0.02$ hartree, so $\beta U=10$, and evaluate at $\omega_0=\pi kT=0.06283$ hartree. At half filling,
$$\Sigma_2(i\omega_0)=\frac{0.2^2}{4i(0.06283)}=-0.1592\,i\ \text{hartree}\quad(-4.331\,i\ \text{eV}),$$
which agrees with $\Sigma-U/2$ obtained from the four-state Hamiltonian matrix.

Now move to $\xi=-0.02$ hartree. The exact density per spin is $n=0.4223$, but $n_H=0.2242$. The self-energy poles are at
$$\xi+U(1-n)=-0.02+0.2(0.5777)=0.0955\ \text{hartree},$$
$$\xi+Un_H=-0.02+0.2(0.2242)=0.0248\ \text{hartree}.$$
At $i\omega_0$ the exact value is $0.0132-0.0469\,i$ hartree, against $0.0070-0.0958\,i$ from Hartree plus second order. The error has modulus $0.0492$ hartree (1.34 eV), about as large as the modulus of the exact $\Sigma$. The approximate imaginary part is too large although its numerator is smaller, $n_H(1-n_H)=0.174$ against $n(1-n)=0.244$: its pole lies much closer to zero frequency.

The spectrum shows the failure too. The approximate propagator is
$$\frac1{z-\eta-s^2/(z-\eta)}=\frac12\left[\frac1{z-\eta-s}+\frac1{z-\eta+s}\right],\quad s=U\sqrt{n_H(1-n_H)} .$$
Its weights are always one half. Here its poles are at $-0.0586$ and $0.1082$ hartree. The exact poles are at $-0.02$ and $0.18$ hartree, with weights 0.578 and 0.422.

The numerical output also scans $\xi$. Among the values listed, the error vanishes only at $\xi=-0.10$ hartree, which is half filling, and is already $0.0119$ hartree at $\xi=-0.09$ hartree.

**Should you insert the exact propagator?**

At half filling, no. There put $h=U/2$, $p=f(h)$, $q=1-p$. The exact propagator has
$$G(\tau)=-\tfrac12g(\tau),\quad G(-\tau)=\tfrac12g(\tau),\quad g=qe^{-h\tau}+pe^{h\tau},$$
so the same diagram gives $-U^2g^3/8$. Expand the cube and transform each exponential, $e^{-\epsilon\tau}\to-(1+e^{-\beta\epsilon})/(z-\epsilon)$. Since $e^{-\beta h}=p/q$, the terms at $\epsilon=\pm3h$ acquire the weight $p^3+q^3=1-3pq$, and those at $\epsilon=\pm h$ the weight $3pq$:
$$\Sigma_2[G]=\frac{U^2z}4\left[\frac{1-3pq}{z^2-9U^2/4}+\frac{3pq}{z^2-U^2/4}\right].$$
This has no pole at $z=0$, whereas the exact self-energy does. At $i\omega_0$ it equals $-0.0075\,i$ hartree instead of $-0.1592\,i$. The dressed lines include some higher-order diagrams and omit the others that would cancel them. The exactness belongs to the diagram with Hartree lines, at half filling. Away from half filling no such rule holds: at $\xi=-0.02$ hartree, $Un+\Sigma_2[G]$ has an error of $0.074$ hartree at $i\omega_0$ against $0.049$ for Hartree lines, but $0.005$ against $0.036$ at $7i\omega_0$.

## Computed values

```
U: 0.200000 hartree
kT: 0.020000 hartree
beta U: 10.000000 (dimensionless)
lowest Matsubara frequency w0: 0.062832 hartree
-- half filling, xi = -U/2 --
xi: -0.100000 hartree
exact density per spin: 0.500000
Hartree density per spin: 0.500000
exact Sigma(i w0): +0.100000 -0.159155 i hartree
exact Sigma(i w0) minus U/2: +0.000000 -0.159155 i hartree
second-order diagram, Hartree lines: +0.000000 -0.159155 i hartree
same diagram in eV: +0.000000 -4.330827 i eV
diagram with exact lines: -0.000000 -0.007453 i hartree
-- away from half filling --
xi: -0.020000 hartree
exact density per spin n: 0.422349
Hartree density per spin n_h: 0.224159
Hartree level eta: 0.024832 hartree
exact Sigma(i w0): +0.013163 -0.046900 i hartree
Hartree + second order Sigma(i w0): +0.006987 -0.095759 i hartree
modulus of the error: 0.049248 hartree
modulus of the error in eV: 1.340098 eV
exact pole of Sigma: 0.095530 hartree
approximate pole of Sigma: 0.024832 hartree
exact lower pole of G: -0.020000 hartree
exact upper pole of G: 0.180000 hartree
exact weight of lower pole: 0.577651
exact weight of upper pole: 0.422349
approximate lower pole of G (weight 1/2): -0.058574 hartree
approximate upper pole of G (weight 1/2): 0.108237 hartree
-- scan: xi (hartree), n, n_h, |Sigma error| at i w0 (hartree) --
-0.18  0.577651  0.775841  0.049248
-0.14  0.511917  0.641717  0.038717
-0.11  0.501742  0.535697  0.011936
-0.10  0.500000  0.500000  0.000000
-0.09  0.498258  0.464303  0.011936
-0.06  0.488083  0.358283  0.038717
-0.02  0.422349  0.224159  0.049248
-- small-U error at xi = -0.02 hartree --
U used in the extrapolation: 0.000200 hartree
Sigma error / U^3, extrapolated: -5.278+12.080j hartree^-2
Sigma error / U^3, formula: -5.278+12.080j hartree^-2
(n - n_h) / U^2, extrapolated: -22.330 hartree^-2
(n - n_h) / U^2, formula: -22.330 hartree^-2
```
